# Stevens Operator Equivalents and Their Factors for the Ce3+ Ground Multiplet: test program

```python
# Result under test: inside one J multiplet a harmonic polynomial f_k(x,y,z) acts as
#   theta_k <r^k> S[f_k],
# where S replaces each monomial by the average over all orderings of Jx, Jy, Jz.
# For one 4f electron with J = 5/2: theta_2 = alpha = -2/35, theta_4 = beta = 2/315,
# while every rank-6 operator vanishes, so that gamma = 0 is a convention.
# Symbols: X = J(J+1); u = cos(theta); kappa = exponent of the radial function
# r^3 exp(-kappa r); R = distance of the ligand charges; zeta = spin-orbit constant.
# Lengths are in angstrom and energies in eV.
from fractions import Fraction
from functools import reduce
from itertools import permutations
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import lpmv, roots_genlaguerre

x, y, z, t = sp.symbols("x y z t", real=True)
r2 = x**2 + y**2 + z**2
f20 = 3*z**2 - r2
f40 = 35*z**4 - 30*z**2*r2 + 3*r2**2
f44 = x**4 - 6*x**2*y**2 + y**4
f60 = 231*z**6 - 315*z**4*r2 + 105*z**2*r2**2 - 5*r2**3


def spin_matrices(j):
    """Jx, Jy, Jz in the basis m = j, j-1, ..., -j."""
    m = j - np.arange(int(round(2*j)) + 1)
    plus = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    minus = plus.conj().T
    return [(plus + minus)/2, (plus - minus)/2j, np.diag(m).astype(complex)]


def symmetrised(poly, J):
    """Average over all distinct orderings, monomial by monomial."""
    total = np.zeros_like(J[0])
    for powers, coefficient in sp.Poly(sp.expand(poly), x, y, z).terms():
        word = (0,)*powers[0] + (1,)*powers[1] + (2,)*powers[2]
        orders = set(permutations(word))
        products = sum(reduce(np.matmul, [J[i] for i in o]) for o in orders)
        total = total + float(coefficient)*products/len(orders)
    return total


def double_commutator(J, A):
    result = np.zeros_like(A)
    for component in J:
        inner = component @ A - A @ component
        result = result + component @ inner - inner @ component
    return result


def closed_forms(j):
    J = spin_matrices(j)
    X, one = j*(j + 1), np.eye(len(J[0]))
    Jz2 = J[2] @ J[2]
    plus4 = np.linalg.matrix_power(J[0] + 1j*J[1], 4)
    O20 = 3*Jz2 - X*one
    O40 = 35*Jz2 @ Jz2 - (30*X - 25)*Jz2 + (3*X**2 - 6*X)*one
    O44 = (plus4 + plus4.conj().T)/2
    return O20, O40, O44


# Closed forms, tensor rank and averages of powers of m for several J
for j in (2.0, 2.5, 3.5, 4.0):
    J = spin_matrices(j)
    X = j*(j + 1)
    for poly, rank, closed in zip((f20, f40, f44), (2, 4, 4), closed_forms(j)):
        S = symmetrised(poly, J)
        assert np.allclose(S, closed, rtol=1e-11, atol=1e-9)
        assert np.allclose(double_commutator(J, S), rank*(rank + 1)*S,
                           rtol=1e-11, atol=1e-8)
    m = np.diag(J[2]).real
    assert np.isclose(np.mean(m**2), X/3)
    assert np.isclose(np.mean(m**4), X*(3*X - 1)/15)
    assert np.isclose(np.mean(m**6), X*(3*X**2 - 3*X + 1)/21)

# Replacement without the ordering terms is not a tensor of rank 4
J52 = spin_matrices(2.5)
X52 = 2.5*3.5
Jz2 = J52[2] @ J52[2]
naive = 35*Jz2 @ Jz2 - 30*X52*Jz2 + 3*X52**2*np.eye(6)
naive_trace = np.trace(naive).real
assert abs(naive_trace) > 1
assert not np.allclose(double_commutator(J52, naive), 20*naive)

# Rank 6 vanishes for J = 5/2 but not for J = 3
assert np.max(abs(symmetrised(f60, J52))) < 1e-8
assert np.max(abs(symmetrised(f60, spin_matrices(3.0)))) > 1

# Powers (a.r)^k with null vectors a span all 2k+1 harmonic polynomials
rng = np.random.default_rng(7)


def null_vector():
    frame = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    return frame[:, 0] + 1j*frame[:, 1]


points = rng.normal(size=(3, 40))
points /= np.linalg.norm(points, axis=0)
for k in (2, 4, 6):
    samples = np.array([(null_vector() @ points)**k for _ in range(30)])
    assert np.linalg.matrix_rank(samples, tol=1e-9) == 2*k + 1

# Angular grid and the f harmonics, m = 3, ..., -3
n_phi = 48
u_nodes, u_weights = np.polynomial.legendre.leggauss(40)
phi_nodes = (np.arange(n_phi) + 0.5)*2*pi/n_phi
u_grid, phi_grid = [g.ravel() for g in
                    np.meshgrid(u_nodes, phi_nodes, indexing="ij")]
weights = np.repeat(u_weights, n_phi)*2*pi/n_phi
sine = np.sqrt(1 - u_grid**2)
direction = np.array([sine*np.cos(phi_grid), sine*np.sin(phi_grid), u_grid])


def harmonic(l, m):
    if m < 0:
        return (-1)**m*np.conj(harmonic(l, -m))
    norm = sqrt((2*l + 1)/(4*pi)*factorial(l - m)/factorial(l + m))
    return norm*lpmv(m, l, u_grid)*np.exp(1j*m*phi_grid)


Y = np.array([harmonic(3, m) for m in range(3, -4, -1)])


def orbital_matrix(values):
    """Matrix of an angular function in the 14 spin-orbitals of the f shell."""
    return np.kron((Y.conj()*(weights*values)) @ Y.T, np.eye(2))


assert np.allclose(orbital_matrix(np.ones_like(u_grid)), np.eye(14), atol=1e-12)

# Multiplets from diagonalizing l.s; the small Jz term only orders the states
L = [np.kron(a, np.eye(2)) for a in spin_matrices(3.0)]
spin = [np.kron(np.eye(7), a) for a in spin_matrices(0.5)]
total_J = [a + b for a, b in zip(L, spin)]
l_dot_s = sum(a @ b for a, b in zip(L, spin))
_, states = np.linalg.eigh(l_dot_s + 0.01*total_J[2])
low, high = states[:, :6], states[:, 6:]
J_low = [low.conj().T @ a @ low for a in total_J]
assert np.allclose(sum(a @ a for a in J_low), X52*np.eye(6), atol=1e-11)

# Stretched state: composition and angular density
stretched = low[:, 5].reshape(7, 2)
assert np.isclose(np.vdot(low[:, 5], total_J[2] @ low[:, 5]).real, 2.5)
weight_33_down = abs(stretched[0, 1])**2
weight_32_up = abs(stretched[1, 0])**2
assert np.isclose(weight_33_down, 6/7) and np.isclose(weight_32_up, 1/7)
assert (stretched[0, 1]*np.conj(stretched[1, 0])).real < 0
density = np.sum(abs(stretched.T @ Y)**2, axis=0)
assert np.allclose(density, 15/(32*pi)*sine**4, atol=1e-12)


# Exact averages over the density of the stretched state
def average(expression):
    return sp.integrate(sp.expand(sp.Rational(15, 16)*(1 - t**2)**2*expression),
                        (t, -1, 1))


def on_sphere(poly):
    """Value on the unit sphere of a polynomial with axial symmetry."""
    return sp.expand(poly.subs({x: sp.sqrt(1 - t**2), y: 0, z: t}))


moments = [average(t**k) for k in (2, 4, 6)]
mean20, mean40, mean60 = [average(on_sphere(f)) for f in (f20, f40, f60)]
O20, O40, O44 = closed_forms(2.5)
top20, top40 = O20[0, 0].real, O40[0, 0].real
alpha = mean20/sp.nsimplify(round(top20, 9), rational=True)
beta = mean40/sp.nsimplify(round(top40, 9), rational=True)
assert alpha == sp.Rational(-2, 35) and beta == sp.Rational(2, 315)
assert mean60 == 0

# Full matrices for arbitrary components: one constant must serve them all
matrix_factor = {}
for k, expected in ((2, float(alpha)), (4, float(beta))):
    for _ in range(4):
        a = null_vector()
        position = low.conj().T @ orbital_matrix((a @ direction)**k) @ low
        equivalent = np.linalg.matrix_power(
            sum(c*component for c, component in zip(a, J_low)), k)
        factor = np.vdot(equivalent, position)/np.vdot(equivalent, equivalent)
        assert np.allclose(position, factor*equivalent, atol=1e-11)
        assert abs(factor - expected) < 1e-11
    matrix_factor[k] = factor.real

# Rank 6 of the position operator inside and between the multiplets
rank6 = orbital_matrix(sp.lambdify((x, y, z), f60, "numpy")(*direction))
rank6_low = np.max(abs(low.conj().T @ rank6 @ low))
rank6_mixed = np.max(abs(low.conj().T @ rank6 @ high))
rank6_high = np.max(abs(high.conj().T @ rank6 @ high))
assert rank6_low < 1e-11 and rank6_mixed > 0.01 and rank6_high > 0.01

# Worked example: octahedron of six charges -e around the model ion
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]*1e10
coulomb = hartree*bohr
kappa, R, ligand_charge, zeta = 7.5, 2.5, 1.0, 0.1


def radial_mean(k):
    return factorial(8 + k)/factorial(8)/(2*kappa)**k


norm_integral = quad(lambda r: r**8*np.exp(-2*kappa*r), 0, 6, epsabs=1e-16)[0]
for k in (2, 4):
    moment = quad(lambda r: r**(8 + k)*np.exp(-2*kappa*r), 0, 6, epsabs=1e-16)[0]
    assert np.isclose(moment/norm_integral, radial_mean(k), rtol=1e-6)

cubic = x**4 + y**4 + z**4 - sp.Rational(3, 5)*r2**2
assert sp.expand(cubic - (f40 + 5*f44)/20) == 0

field4 = 7*ligand_charge*coulomb/(16*R**5)
B4 = field4*float(beta)*radial_mean(4)
constant_shift = 6*ligand_charge*coulomb/R
cubic_operator = O40 + 5*O44
cubic_values, cubic_states = np.linalg.eigh(cubic_operator)
assert np.allclose(cubic_values, [-240]*2 + [120]*4, atol=1e-9)
doublet_weights = np.sum(abs(cubic_states[:, :2])**2, axis=1)
assert np.isclose(doublet_weights[0], 1/6)
assert np.isclose(doublet_weights[4], 5/6)
splitting = 360*B4

# Full Coulomb potential integrated over all space
radial_nodes, radial_weights = roots_genlaguerre(30, 8)
ligands = [sign*R*axis for axis in np.eye(3) for sign in (1, -1)]
potential = np.zeros_like(u_grid)
for node, weight in zip(radial_nodes, radial_weights/factorial(8)):
    electron = direction*node/(2*kappa)
    for site in ligands:
        distance = np.linalg.norm(electron - site[:, None], axis=0)
        potential += weight*ligand_charge*coulomb/distance
V = orbital_matrix(potential)
V_low = low.conj().T @ V @ low
equivalent_low = (constant_shift*np.eye(6)
                  + B4*symmetrised(f40 + 5*f44, J_low))
# The tolerance covers the tail of the orbital beyond R and the quadrature error
assert np.max(abs(V_low - equivalent_low)) < 2e-6


def quartet_minus_doublet(levels):
    return np.mean(levels[2:6]) - np.mean(levels[:2])


direct_levels = np.linalg.eigvalsh(V_low)
direct_splitting = quartet_minus_doublet(direct_levels)
assert abs(direct_splitting - splitting) < 4e-6


def full_splitting(spin_orbit):
    levels = np.linalg.eigvalsh(V + spin_orbit*l_dot_s)
    assert np.ptp(levels[:2]) < 1e-5 and np.ptp(levels[2:6]) < 1e-5
    return quartet_minus_doublet(levels)


mixed_splitting = full_splitting(zeta)
change_100 = full_splitting(100*zeta) - direct_splitting
change_1000 = full_splitting(1000*zeta) - direct_splitting
assert abs(change_100/change_1000 - 10) < 0.5

print("Angular part, J = 5/2 (pure numbers)")
print("weight of |3,3> spin down in stretched state:",
      Fraction(weight_33_down).limit_denominator(100))
print("weight of |3,2> spin up in stretched state:",
      Fraction(weight_32_up).limit_denominator(100))
print("averages of u^2, u^4, u^6:", *moments)
print("averages of f20, f40, f60 at r = 1:", mean20, mean40, mean60)
print("O20 for m = 5/2, 3/2, 1/2:", *[f"{v:.0f}" for v in np.diag(O20).real[:3]])
print("O40 for m = 5/2, 3/2, 1/2:", *[f"{v:.0f}" for v in np.diag(O40).real[:3]])
print(f"O44 between m = 5/2 and -3/2: {O44[0, 4].real:.4f}")
print(f"trace of O40 without ordering terms: {naive_trace:.1f}")
print("alpha from stretched state:", alpha)
print("beta from stretched state:", beta)
print(f"alpha from full matrices: {matrix_factor[2]:.8f}")
print(f"beta from full matrices: {matrix_factor[4]:.8f}")
print(f"largest f60 element within J = 5/2: {rank6_low:.4f}")
print(f"largest f60 element between 5/2 and 7/2: {rank6_mixed:.4f}")
print(f"largest f60 element within J = 7/2: {rank6_high:.4f}")
print("Octahedral model")
print(f"radial exponent kappa: {kappa:.1f} 1/angstrom")
print(f"ligand distance R: {R:.1f} angstrom")
print(f"ligand charge: {-ligand_charge:.0f} e")
print(f"Coulomb constant e^2/(4 pi eps0): {coulomb:.4f} eV angstrom")
print(f"<r^4>: {radial_mean(4):.5f} angstrom^4")
print(f"field coefficient 7 Z_L/(16 R^5): {field4:.6f} eV/angstrom^4")
print(f"B4: {B4:.4e} eV")
print(f"common shift 6 Z_L/R: {constant_shift:.4f} eV")
print("eigenvalues of O40 + 5 O44:", *[f"{v:.0f}" for v in cubic_values])
print(f"doublet weight on m = 5/2: {doublet_weights[0]:.4f}")
print(f"doublet weight on m = -3/2: {doublet_weights[4]:.4f}")
print(f"Gamma7 doublet, from common shift: {-240*B4:.5f} eV")
print(f"Gamma8 quartet, from common shift: {120*B4:.5f} eV")
print(f"splitting 360 B4: {splitting:.5f} eV")
print(f"splitting 360 B4, converted: {splitting/hartree:.4e} hartree")
print(f"splitting from full Coulomb integral: {direct_splitting:.5f} eV")
print(f"spin-orbit constant zeta: {zeta:.1f} eV")
print(f"gap between multiplets 7 zeta/2: {3.5*zeta:.2f} eV")
print(f"splitting with J = 7/2 mixed in: {mixed_splitting:.5f} eV")
print(f"change due to mixing: {mixed_splitting - direct_splitting:.5f} eV")
print(f"ratio of changes at 100 and 1000 zeta: {change_100/change_1000:.3f}")
print("no test failed")
```

It prints:

```
Angular part, J = 5/2 (pure numbers)
weight of |3,3> spin down in stretched state: 6/7
weight of |3,2> spin up in stretched state: 1/7
averages of u^2, u^4, u^6: 1/7 1/21 5/231
averages of f20, f40, f60 at r = 1: -4/7 8/21 0
O20 for m = 5/2, 3/2, 1/2: 10 -2 -8
O40 for m = 5/2, 3/2, 1/2: 60 -180 120
O44 between m = 5/2 and -3/2: 26.8328
trace of O40 without ordering terms: -122.5
alpha from stretched state: -2/35
beta from stretched state: 2/315
alpha from full matrices: -0.05714286
beta from full matrices: 0.00634921
largest f60 element within J = 5/2: 0.0000
largest f60 element between 5/2 and 7/2: 3.2299
largest f60 element within J = 7/2: 1.6783
Octahedral model
radial exponent kappa: 7.5 1/angstrom
ligand distance R: 2.5 angstrom
ligand charge: -1 e
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
<r^4>: 0.23467 angstrom^4
field coefficient 7 Z_L/(16 R^5): 0.064510 eV/angstrom^4
B4: 9.6117e-05 eV
common shift 6 Z_L/R: 34.5591 eV
eigenvalues of O40 + 5 O44: -240 -240 120 120 120 120
doublet weight on m = 5/2: 0.1667
doublet weight on m = -3/2: 0.8333
Gamma7 doublet, from common shift: -0.02307 eV
Gamma8 quartet, from common shift: 0.01153 eV
splitting 360 B4: 0.03460 eV
splitting 360 B4, converted: 1.2716e-03 hartree
splitting from full Coulomb integral: 0.03460 eV
spin-orbit constant zeta: 0.1 eV
gap between multiplets 7 zeta/2: 0.35 eV
splitting with J = 7/2 mixed in: 0.03472 eV
change due to mixing: 0.00012 eV
ratio of changes at 100 and 1000 zeta: 9.996
no test failed
```
